# Scale lengths of a channel between two different gate dielectrics

**Q.** A short transistor channel is said to have one length over which the source and drain disturb its potential. With two different oxides and a film of finite thickness, I do not see what defines that length. What problem are you solving?

**A.** Let $x$ run from source to drain and $y$ from one gate to the other. Dielectric 1 occupies $0<y<t_1$, the channel the next $t_s$, and dielectric 2 the last $t_2$; the gates are at $y=0$ and $y=T=t_1+t_s+t_2$. Each layer has a relative permittivity $\varepsilon_x$ in its plane and $\varepsilon_y$ along the normal, since layered semiconductors have unequal values. Gauss's law for the potential $\psi$ is

$$\partial_x(\varepsilon_x\partial_x\psi)+\partial_y(\varepsilon_y\partial_y\psi)=-\rho/\varepsilon_0 .$$

I write $\psi=\psi_L(y)+\varphi(x,y)$. The long-channel part $\psi_L$ carries the gate voltages and any charge that does not depend on $x$, such as uniform doping. If the mobile charge is negligible, as below threshold, nothing is left on the right for $\varphi$:

$$\varepsilon_x\,\partial_x^2\varphi+\partial_y(\varepsilon_y\,\partial_y\varphi)=0,\qquad \varphi=0\ \text{on both gates}.$$

All influence of source and drain is in $\varphi$.

**Q.** Why should $\varphi$ decay exponentially? It might oscillate along $x$.

**A.** Try $\varphi=X(x)u(y)$ and divide by $\varepsilon_xXu$. One term then depends on $x$ and the other on $y$, so both are constant. With $X''=k^2X$,

$$(\varepsilon_y u')'+k^2\varepsilon_x u=0,\qquad u(0)=u(T)=0. \tag{1}$$

At the interfaces $u$ is continuous because the potential is, and $\varepsilon_yu'$ is continuous because no $x$-dependent sheet charge sits there. Multiply (1) by $u^*$ and integrate by parts. The boundary terms vanish at the gates and cancel at the interfaces, so

$$k^2=\frac{\int\varepsilon_y|u'|^2\,dy}{\int\varepsilon_x|u|^2\,dy}. \tag{2}$$

This is positive: $u'=0$ everywhere would make $u$ zero. Hence $k$ is real, $X$ is a combination of $e^{\pm kx}$, and $\lambda=1/k$ is a decay length. I put no factor $\pi$ into $\lambda$.

Multiplying the equation of mode $n$ by $u_m$, that of mode $m$ by $u_n$, and subtracting the integrals gives $(k_n^2-k_m^2)\int\varepsilon_xu_nu_m\,dy=0$. Different modes are therefore orthogonal with weight $\varepsilon_x$. Equation (1) is a Sturm–Liouville problem, so its modes are also complete. There is a whole set of lengths, and the longest governs the field far from the ends.

**Q.** Then produce the equation for $k$, and do not drop the normal field in the film.

**A.** Inside a layer (1) reads $u''=-k^2r^2u$ with $r=\sqrt{\varepsilon_x/\varepsilon_y}$. The solutions are sines and cosines of $kry$, and the displacement $\varepsilon_yu'$ carries the factor $\varepsilon_ykr=k\sqrt{\varepsilon_x\varepsilon_y}$. So each layer enters through

$$e_j=\sqrt{\varepsilon_{xj}\varepsilon_{yj}},\qquad a=kr_1t_1,\quad b=kr_st_s,\quad c=kr_2t_2 .$$

For isotropic layers $e_j=\varepsilon_j$ and $r_j=1$. With $\xi=kr_s(y-t_1)$, the solutions that vanish on the gates are

$$u=\begin{cases}\sin(kr_1y)&\text{dielectric 1}\\ B\cos\xi+C\sin\xi&\text{channel}\\ D\sin[kr_2(T-y)]&\text{dielectric 2.}\end{cases}$$

The first amplitude may be set to one: were it zero, $u$ and $\varepsilon_yu'$ would vanish at the first interface and $u$ would be zero throughout. Continuity at the first interface gives

$$B=\sin a,\qquad e_sC=e_1\cos a .$$

At the second interface it gives

$$B\cos b+C\sin b=D\sin c,$$
$$e_s(-B\sin b+C\cos b)=-e_2D\cos c .$$

The minus sign arises because $T-y$ decreases as $y$ grows. Multiply the first of these by $e_2\cos c$, the second by $\sin c$, and add; $D$ drops out:

$$e_2\cos c\,(B\cos b+C\sin b)+e_s\sin c\,(-B\sin b+C\cos b)=0 .$$

Insert $B$ and $C$, multiply by $e_s$, and move the negative term to the other side:

$$\begin{aligned}e_s^2\sin a\sin b\sin c={}&e_se_1\cos a\cos b\sin c+e_se_2\sin a\cos b\cos c\\&+e_1e_2\cos a\sin b\cos c .\end{aligned}\tag{3}$$

Conversely, if (3) holds, a suitable $D$ exists, because $\sin c$ and $\cos c$ are never both zero. The positive roots of (3) are thus the allowed $k$. Where no cosine vanishes, division by $e_se_1e_2\cos a\cos b\cos c$ gives

$$\frac{\tan a}{e_1}+\frac{\tan b}{e_s}+\frac{\tan c}{e_2}=\frac{e_s}{e_1e_2}\tan a\tan b\tan c . \tag{4}$$

**Q.** A transcendental equation has many roots. How do I know that I have found the smallest $k$?

**A.** Define angles $\Lambda_1,\Lambda_2$ and positive lengths $\rho_1,\rho_2$ by

$$e_1\cos a=\rho_1\cos\Lambda_1,\quad e_s\sin a=\rho_1\sin\Lambda_1,$$

and likewise with $e_2$, $c$, $\rho_2$, $\Lambda_2$. Both angles start from zero at $k=0$ and are followed continuously. The right side of (3) minus the left becomes

$$\begin{aligned}\rho_1\rho_2[&\cos b\,(\cos\Lambda_1\sin\Lambda_2+\sin\Lambda_1\cos\Lambda_2)\\&+\sin b\,(\cos\Lambda_1\cos\Lambda_2-\sin\Lambda_1\sin\Lambda_2)]=\rho_1\rho_2\sin(b+\Lambda_1+\Lambda_2).\end{aligned}$$

So (3) is equivalent to

$$b+\Lambda_1+\Lambda_2=n\pi,\qquad n=1,2,\dots \tag{5}$$

From $\tan\Lambda_1=(e_s/e_1)\tan a$ one finds

$$\frac{d\Lambda_1}{da}=\frac{e_1e_s}{e_1^2\cos^2a+e_s^2\sin^2a}>0 ,$$

and the same holds for $\Lambda_2$. The left side of (5) rises steadily from zero without bound, so each $n$ has one root, and $n=1$ gives the longest $\lambda$. The case $n=0$ is $k=0$, which (2) excludes.

The tangents in (4) can mislead a search. Take isotropic outer layers of 1 nm with permittivity 20 and 10 nm with permittivity 4, around a 1 nm film with $\varepsilon_x=12$, $\varepsilon_y=5$. The angle in the thick layer at the first root is 2.83 rad, beyond the pole at $\pi/2$. A search that stops at that pole misses the root, whereas (5) does not.

**Q.** Give me numbers before I accept this.

**A.** Take a film of 5 nm with its permittivity set to 12.9, between two 3 nm oxides with permittivities 20 and 9. These are model inputs, chosen near the values of GaAs (about 13) and of high-permittivity oxides; I call this the GaAs stack. Solving (5) numerically for $n=1$ gives $k=0.2900\ \text{nm}^{-1}$, hence

$$a=c=0.870,\quad b=1.450,\quad \lambda=3.45\ \text{nm}=65.2\ \text{bohr}.$$

By hand, $\tan a=1.185$, so $\Lambda_1=\arctan(0.645\times1.185)=0.653$ and $\Lambda_2=\arctan(1.433\times1.185)=1.039$. The sum $1.450+0.653+1.039=3.142$ is $\pi$ to the digits shown. The next two lengths are 1.76 and 1.17 nm, so the first mode soon dominates away from the ends.

**Q.** A simpler estimate balances the flux along the film against two oxide capacitors. Why is that not enough?

**A.** Divide (3) by $e_s\cos b\sin a\sin c$, assuming none of these factors vanishes, and rearrange:

$$e_1\cot a+e_2\cot c=\tan b\left(e_s-\frac{e_1e_2}{e_s}\cot a\cot c\right). \tag{6}$$

The definitions give $e_sb=kt_s\varepsilon_{xs}$ and $b/e_s=kt_s/\varepsilon_{ys}$. To remove the normal field inside the film, let $\varepsilon_{ys}\to\infty$ with everything else fixed. Then $b\to0$, $e_s\tan b\to kt_s\varepsilon_{xs}$, and the last term vanishes:

$$e_1\cot a+e_2\cot c=kt_s\varepsilon_{xs}. \tag{7}$$

The potential is now uniform across the film, but flux still leaves through both faces. Next remove the in-plane flux in the oxides by letting $\varepsilon_{x1},\varepsilon_{x2}\to0$. Then $a$ and $c$ become small, $e_1\cot a\to e_1/a=\varepsilon_{y1}/(kt_1)$, and similarly for the other oxide. Equation (7) becomes

$$\lambda_0^2=\frac{\varepsilon_{xs}t_s}{\varepsilon_{y1}/t_1+\varepsilon_{y2}/t_2}, \tag{8}$$

which is the capacitor estimate.

**Q.** Are the two errors at least of opposite sign?

**A.** No. The lowest $k^2$ is the minimum of the quotient (2) over continuous functions that vanish on the gates. Raising $\varepsilon_y$ in the film raises the numerator or leaves it unchanged, for every such function. Lowering $\varepsilon_x$ in the oxides lowers the denominator. Neither step can lower the minimum, so neither can lengthen $\lambda$.

For the GaAs stack (8) gives

$$\lambda_0=\sqrt{\frac{12.9\times5}{20/3+9/3}}\ \text{nm}=2.58\ \text{nm},$$

and the numerical root of (7) gives 3.14 nm. Relative to 3.45 nm, the first is 25% short and the second 9% short.

Equation (8) is recovered when $a$, $b$ and $c$ are all small. Inserting (8) into $b=kr_st_s$ gives $b^2=(\varepsilon_{y1}/t_1+\varepsilon_{y2}/t_2)/(\varepsilon_{ys}/t_s)$. Small $b$ thus means that the film's normal capacitance far exceeds those of the oxides, which also makes the final term of (6) small. For isotropic layers with equal oxides, small $a$ needs $\varepsilon_st_s\gg2\varepsilon_{ox}t_{ox}$, while small $b$ needs $\varepsilon_st_{ox}\gg2\varepsilon_{ox}t_s$. Multiplying the two shows that $\varepsilon_s$ must far exceed $2\varepsilon_{ox}$. High-permittivity oxides move away from that regime.

**Q.** My channel is under a nanometre thick. Surely its internal normal field then ceases to matter, and (8) becomes good?

**A.** The first half holds only when the film is also thin against the oxides, as in the example below, and the second is wrong. With the oxides fixed and $t_s$ small, $\tan b=b+b^3/3+\dots$ turns (6) into

$$e_1\cot a+e_2\cot c=kt_s\left(\varepsilon_{xs}-\frac{e_1e_2\cot a\cot c}{\varepsilon_{ys}}\right)+O(t_s^3). \tag{9}$$

As $t_s\to0$ at fixed permittivity the right side vanishes. For equal isotropic oxides what remains is $\cot a+\cot c=0$, or $\sin(a+c)=0$, whose first root gives $\lambda=(t_1+t_2)/\pi$. For unequal permittivities but equal thicknesses $t$, it is $(\varepsilon_1+\varepsilon_2)\cot(kt)=0$, so $\lambda=2t/\pi$ whatever the permittivities. With 3 nm oxides this floor is 1.91 nm. The capacitor estimate instead goes to zero as $\sqrt{t_s}$, because it allows no flux to run along the oxides.

Keep the same oxides and take a model film with $t_s=0.7$ nm, $\varepsilon_{xs}=15$ and $\varepsilon_{ys}=6$. These are round parameters, not those of a named material. The results are

- full equation (3): 2.15 nm;
- no normal field in the film, (7): 2.14 nm;
- capacitor estimate (8): 1.04 nm.

Here $k=1/2.1455=0.466\ \text{nm}^{-1}$ and $a=c=1.40$, close to $\pi/2$. There the left side of (6) falls steeply with $k$. On the right side, $e_s\tan b$ exceeds the $kt_s\varepsilon_{xs}$ of (7) by 10%, and the last term takes back 7%. The net change of 3% moves $k$ by only 0.3%, while (8) is low by about half. This small error belongs to these oxides. With thinner or unequal ones $a$ and $c$ are no longer near $\pi/2$: for the same film between oxides of 1 and 3 nm, both of permittivity 20, (7) is about 15% short.

A permittivity for so thin a layer is itself a model. Where (7) is accurate, what enters is the product $\varepsilon_{xs}t_s$, which for large $\varepsilon_{xs}$ is close to the sheet's in-plane polarizability $(\varepsilon_{xs}-1)t_s$, in units of $\varepsilon_0$. If that product is held fixed as $t_s\to0$, $\lambda$ stays above the floor.

**Q.** Return to the 5 nm film. What does the normal field do to the potential across it?

**A.** Write the channel part as $A_s\cos(\xi-\alpha)$. Then $\tan\alpha=C/B=(e_1/e_s)\cot a=1.308$, so $\alpha=0.918$. The maximum lies at $\alpha/k=3.17$ nm from oxide 1, which is 0.67 nm beyond the centre. It is displaced toward the oxide of lower permittivity, which holds the film less tightly to its gate. Relative to the centre, the mode is 0.62 at the face of oxide 1 and 0.88 at that of oxide 2. Source and drain therefore disturb different depths of the film unequally, which (7) cannot show.

**Q.** A decay length is not yet a barrier. How large is the disturbance?

**A.** That needs the amplitudes. Let $A_j$ be the amplitude of the sine or cosine in layer $j$. Since $u'=kr\times$ the companion function, $u^2+(u'/kr)^2=A_j^2$. Multiply by $\varepsilon_x$, use $\varepsilon_x/r^2=\varepsilon_y$, and integrate over the stack:

$$\int\varepsilon_xu^2dy+\frac1{k^2}\int\varepsilon_yu'^2dy=\sum_j\varepsilon_{xj}t_jA_j^2 .$$

By (2) the two integrals are equal, so $N=\int\varepsilon_xu^2dy=\tfrac12\sum_j\varepsilon_{xj}t_jA_j^2$.

Now suppose that an end plane has potential $Vg(y)$, where $g=1$ in the channel and falls linearly to zero at the gates. Using (1) and one integration by parts,

$$\int\varepsilon_xgu\,dy=\frac1{k^2}\int g'\varepsilon_yu'\,dy=\frac1{k^2}\left[\frac{\varepsilon_{y1}}{t_1}u(t_1)+\frac{\varepsilon_{y2}}{t_2}u(t_1+t_s)\right].$$

The slopes are $g'=1/t_1$, $0$ and $-1/t_2$; the last minus sign cancels that from $\int u'dy=-u(t_1+t_s)$. Dividing by $N$ gives the mode's coefficient per unit $V$.

For the GaAs stack $u(t_1)=\sin a=0.764$, $A_s^2=1.584$, $u(t_1+t_s)=1.085$ and $A_2^2=2.013$, so

$$N=\tfrac12(60+64.5\times1.584+27\times2.013)=108.3\ \text{nm}.$$

The coefficient is $(6.667\times0.764+3\times1.085)/(0.0841\times108.3)=0.917$. Multiplied by $u=1.235$ at mid-film, it gives a centre-line weight $w=1.13$. This may exceed one because the higher modes correct the sum at the end plane.

**Q.** And with both ends present?

**A.** Each mode carries $[V_S\sinh k(L-x)+V_D\sinh kx]/\sinh kL$. Away from the ends and for $L\gg\lambda$, the first mode on the centre line is

$$\varphi\simeq w\left(V_Se^{-x/\lambda}+V_De^{-(L-x)/\lambda}\right).$$

Setting the derivative to zero makes the two terms equal. Their product does not depend on $x$, so

$$\varphi_{\min}\simeq2w\sqrt{V_SV_D}\,e^{-L/2\lambda},\qquad x_{\min}\simeq\frac L2+\frac\lambda2\ln\frac{V_S}{V_D}. \tag{10}$$

Let $L=25$ nm, with an undoped film and gates set so that $\psi_L$ is flat. The source lies 0.30 V above it, and a drain bias of 0.50 V makes $V_D=0.80$ V. Then

$$\varphi_{\min}\simeq2\times1.133\times0.490\times e^{-3.625}\ \text{V}=29.6\ \text{mV}$$

at $x=10.8$ nm. A sum of sixty modes gives 29.5 mV. The electron barrier is then 0.27 eV, against 0.30 eV in a very long channel. Part of this reduction is present without drain bias, where (10) gives a barrier of 0.28 eV. Between drain biases of 0.05 and 0.50 V it falls by 22 meV per volt of bias. Putting $\lambda_0=2.58$ nm into (10) with $w$ held fixed would give about 9 mV instead of 30, since the error sits in an exponent.

**Q.** You assumed no mobile charge. When does that fail?

**A.** Charge that responds to the potential adds a term $su$ to the right side of (1) in the film. It adds $s\int_{\rm film}u^2dy$ to the numerator of (2) and so shortens $\lambda$. For a dilute sheet density $n$ spread evenly over the film, $s=e^2n/(\varepsilon_0t_sk_BT)$. Since $\int_{\rm film}u^2dy\le N/\varepsilon_{xs}$, the relative change of $k$ is, to first order, at most $s/(2\varepsilon_{xs}k^2)$.

At 300 K, with the Fermi level at the source subband edge and a rough mass of 0.067 electron masses, the density at the barrier top is about $2\times10^7\ \text{cm}^{-2}$. The bound is then $1.3\times10^{-5}$. For a film with one occupied, degenerate subband, I model the response as local and spread evenly over the film. Then $s=e^2m/(\pi\hbar^2\varepsilon_0t_s)$, and a finite-element solution gives $\lambda=2.64$ nm. So 3.45 nm belongs to the subthreshold state. Even there, charge spills in from the source: the barrier reaches $3k_BT$ only 1.3 nm inside the channel.

**Q.** Would a real GaAs device follow these numbers?

**A.** Only roughly. A 5 nm film is thin for GaAs. The assumption most plainly broken is the end plane, since real contacts do not impose a linear potential in the oxides. If the end potential in the oxides is zero instead, $w$ drops to 0.83 and the minimum to about 22 mV, while $\lambda$ stays the same. Oxide interfaces on GaAs also tend to hold many traps. Those that respond to the potential shorten $\lambda$ as mobile charge does, by an amount I have not computed. Lowering the film permittivity to 10.9 gives 3.28 nm.

Current is a separate matter. A semiclassical estimate along the centre line, with transmission $1/(1+e^{2S})$ and $S$ the WKB action, puts tunnelling below the barrier top at about 0.40 of the classical thermal current (full transmission above the top) at 300 K, and about 0.25 at 400 K. The barrier alone therefore does not fix the current.

With a constant mass of 0.067, confinement between infinite walls raises the lowest level by 0.22 eV. In a film of uniform thickness this shifts source and channel alike. The next subband is 0.67 eV higher in this model. In real GaAs the mass grows with energy, which reduces that spacing to roughly 0.45 eV. For a film whose normal is along [001], with a rough bulk offset of 0.30 eV and the L valley's anisotropic mass, that valley remains 0.21 eV above the first level if the masses are held constant, about eight times $k_BT$ at 300 K; the growing mass lowers the first level and widens this gap slightly. Other orientations give other values.

At the drain plane the field in oxide 1 along the normal is $0.80\ \text{V}/3\ \text{nm}=2.7$ MV/cm, within a small factor of the rough breakdown field of such oxides, several MV/cm. The lateral field adds to it and grows toward the film, where the assumed end potential has a kink, so this model gives no reliable peak field in the oxide. For a rough oxide barrier of 2 eV and a tunnelling mass of 0.2, the WKB transmission is $3\times10^{-8}$. At mid-film on the drain plane the first mode's lateral field is 2.6 MV/cm. The higher modes reduce the total at mid-film to about 1.7 MV/cm, still well above the rough bulk breakdown field of GaAs. The energy drop from barrier to drain is, however, 0.77 eV, below the gap of about 1.4 eV. An electron starting near the barrier top thus cannot gain enough from this drop to create a pair.
